**Ion-beam ripples near the critical angle: numerical tests of the threshold law**

For a ripple growth rate A q² − B q⁴, with A = aδ, the program tests the wavelength 2π√(2B/(aδ)) and the peak growth rate a²δ²/(4B). Here q is the wavenumber, δ > 0 the angular distance beyond threshold in radians, a the slope of the destabilising coefficient and B the fourth-order smoothing coefficient. The program asserts that the curvature coefficients agree with finite differences of a three-dimensional atom current, and that the law agrees with diagonalisation of the linearised surface equation. It also asserts the viscous damping against a Chebyshev solution of the Stokes problem, and the sputtering coefficients against quadrature over a curved surface. With sputtering, layer thinning, finite depth and collision footprint included, the exponents measured between 0.1° and 0.2° are −0.505 for wavelength and 2.008 for growth. For rough argon-on-silicon parameters, the simple law gives 140 nm at 1° and 44 nm at 10° from threshold, while the e-fold time falls from about 14,200 s to 142 s. At 10° the model with all these effects gives 31.5 nm where the law with its own threshold coefficients gives 46.2 nm, which shows the size of the corrections away from threshold.

## Check in Python

```python
"""Ion-beam ripples near the critical incidence angle theta_c.

Result under test: if ripples grow at the rate A q^2 - B q^4, with
A = a*(theta - theta_c) and B finite, then on the unstable side
    wavelength  = 2 pi sqrt(2 B / (a delta)),   delta = theta - theta_c,
    peak growth = a^2 delta^2 / (4 B).
Symbols: q wavenumber (1/nm), A destabilising coefficient (nm^2/s),
B smoothing coefficient (nm^4/s), theta incidence angle from the normal.
Lengths are in nm, times in s, angles in rad unless a name says deg.
"""
import numpy as np
from scipy.constants import degree
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs: argon ions on silicon at room temperature
ion_energy_eV = 250.0
flux_cm2 = 1e15            # ions / cm^2 / s, in a plane normal to the beam
flux = flux_cm2 * 1e-14    # ions / nm^2 / s
atom_volume = 0.02         # nm^3
displacement = 10.0        # summed atom displacement per ion, nm
surface_energy = 1.3       # J/m^2
viscosity = 2e8            # Pa s, under the beam
depth = 2.0                # softened layer, nm
yield45 = 0.5              # sputtered atoms per ion at 45 deg
ion_range = 2.0            # mean depth of deposited energy, nm
width = 1.0                # Gaussian width of deposited energy, nm

capillary_speed = surface_energy / viscosity * 1e9     # nm/s
strength = flux * atom_volume * displacement           # nm^2/s
B = capillary_speed * depth**3 / 3
slope_a = 2 * strength
theta_c = 45 * degree


def surface_current(slope_x, slope_y, theta):
    """Horizontal volume current of displaced atoms on a tilted surface."""
    root = np.sqrt(1 + slope_x**2 + slope_y**2)
    nx, ny, nz = -slope_x / root, -slope_y / root, 1 / root
    ux, uz = np.sin(theta), -np.cos(theta)
    cos_local = -(ux * nx + uz * nz)
    factor = strength * cos_local * root
    return factor * (ux + cos_local * nx), factor * cos_local * ny


def find_peak(rate):
    """Global maximum of rate(q): returns wavenumber and growth rate."""
    grid = np.geomspace(1e-3, 5, 3000)
    i = int(np.argmax(rate(grid)))
    assert 0 < i < len(grid) - 1
    best = minimize_scalar(lambda u: -rate(np.exp(u)), method="bounded",
                           bounds=(np.log(grid[i-1]), np.log(grid[i+1])),
                           options={"xatol": 1e-10})
    return np.exp(best.x), -best.fun


def law(delta, a=slope_a, b=B):
    return 2*np.pi*np.sqrt(2*b/(a*delta)), (a*delta)**2/(4*b)


# --- Curvature coefficients from the three-dimensional current ---
step = 1e-5
for angle_deg in (20, 45, 50, 60):
    t = angle_deg * degree
    sx = -(surface_current(step, 0, t)[0]
           - surface_current(-step, 0, t)[0]) / (2*step)
    sy = -(surface_current(0, step, t)[1]
           - surface_current(0, -step, t)[1]) / (2*step)
    assert abs(sx - strength*np.cos(2*t)) < 1e-7
    assert abs(sy - strength*np.cos(t)**2) < 1e-7
    if angle_deg == 50:
        qx, qy = np.meshgrid(np.linspace(0, 0.3, 301),
                             np.linspace(0, 0.3, 301), indexing="ij")
        rate2d = -sx*qx**2 - sy*qy**2 - B*(qx**2 + qy**2)**2
        ix, iy = np.unravel_index(np.argmax(rate2d), rate2d.shape)
        assert ix > 0 and iy == 0      # ripple wavevector lies along the beam
        sx50, sy50 = sx, sy


# --- Linearise the nonlinear surface equation and diagonalise it ---
def leading_mode(theta, n=256, length=2000.0):
    k = 2*np.pi*np.fft.fftfreq(n, length/n)
    k_odd = k.copy()
    k_odd[n//2] = 0

    def derivative(f):
        return np.fft.ifft(1j*k_odd[:, None]*np.fft.fft(f, axis=0),
                           axis=0).real

    def height_rate(h):
        jx = surface_current(derivative(h), 0.0, theta)[0]
        bend = np.fft.ifft(k[:, None]**4*np.fft.fft(h, axis=0), axis=0).real
        return -derivative(jx) - B*bend

    eps = 1e-5
    jac = (height_rate(eps*np.eye(n)) - height_rate(-eps*np.eye(n)))/(2*eps)
    assert np.max(np.abs(jac - jac.T)) < 1e-6
    values, vectors = np.linalg.eigh((jac + jac.T)/2)
    spectrum = np.abs(np.fft.rfft(vectors[:, -1]))
    return values[-1], 2*np.pi*np.argmax(spectrum)/length, 2*np.pi/length


mode_rows = []
for d_deg in (2.5, 5.0, 10.0):
    value, q_mode, spacing = leading_mode(theta_c + d_deg*degree)
    lam_law, growth_law = law(d_deg*degree)
    # linearising sin(2 delta) costs a relative 4 delta^2/3 in the growth
    tolerance = 1.5*(d_deg*degree)**2 + 0.003
    assert abs(value/growth_law - 1) < tolerance
    assert abs(q_mode - 2*np.pi/lam_law) < 1.1*spacing
    mode_rows.append((d_deg, value, growth_law))
assert leading_mode(theta_c - 5*degree)[0] < 1e-8      # stable side


# --- Viscous damping of a thin layer, all wavenumbers ---
def viscous_damping(q, d):
    Q = q*d
    c, s = np.cosh(Q), np.sinh(Q)
    return capillary_speed*q/2*(s*c - Q)/(c**2 + Q**2)


def stokes_damping(Q, d, n=20):
    """Chebyshev solution of the Stokes boundary-value problem."""
    j = np.arange(n + 1)
    x = np.cos(np.pi*j/n)
    c = np.where((j == 0) | (j == n), 2.0, 1.0)*(-1.0)**j
    D = np.outer(c, 1/c)/(x[:, None] - x[None, :] + np.eye(n + 1))
    D = 2*(D - np.diag(D.sum(axis=1)))     # derivative in z/d on [0, 1]
    one = np.eye(n + 1)
    D2 = D @ D
    operator = (D2 - Q**2*one) @ (D2 - Q**2*one)
    rhs = np.zeros(n + 1)
    operator[0] = D2[0] + Q**2*one[0]             # no shear stress on top
    operator[1] = 3*D[0] - (D2 @ D)[0]/Q**2       # capillary normal stress
    rhs[1] = -capillary_speed*Q**2/d
    operator[-1] = one[-1]                        # no flow through the base
    operator[-2] = D[-1]                          # no slip at the base
    return -np.linalg.solve(operator, rhs)[0]


for Q in (0.3, 1.0, 3.0):
    assert abs(stokes_damping(Q, depth)/viscous_damping(Q/depth, depth)
               - 1) < 1e-5
small_Q = 0.05
thin_ratio = viscous_damping(small_Q/depth, depth)/(B*(small_Q/depth)**4)
thin_coefficient = (1 - thin_ratio)/small_Q**2
assert abs(thin_coefficient - 9/5) < 0.02


# --- Curvature dependence of sputtering, Gaussian energy deposition ---
def sputter_coefficients(theta):
    yld = yield45*np.exp(-ion_range**2/(2*width**2)*(np.cos(theta)**2 - 0.5))
    pre = -flux*atom_volume*yld*ion_range
    c2, s2 = np.cos(theta)**2, np.sin(theta)**2
    return (pre*(c2/2*(1 + ion_range**2*s2/width**2) - s2), pre*c2/2)


axis = np.linspace(-10, 10, 201)
X, Y = np.meshgrid(axis, axis, indexing="ij")


def deposited(theta, kx, ky):
    """Energy reaching the origin of a surface with curvatures kx, ky."""
    z = (kx*X**2 + ky*Y**2)/2
    hit = np.cos(theta) + kx*X*np.sin(theta)
    r2 = ((X + ion_range*np.sin(theta))**2 + Y**2
          + (z - ion_range*np.cos(theta))**2)
    return np.sum(hit*np.exp(-r2/(2*width**2)))


scale = flux*atom_volume*yield45*np.cos(theta_c)/deposited(theta_c, 0, 0)
for t in (30*degree, 45*degree, 55*degree):
    e = 1e-4
    num_x = -scale*(deposited(t, e, 0) - deposited(t, -e, 0))/(2*e)
    num_y = -scale*(deposited(t, 0, e) - deposited(t, 0, -e))/(2*e)
    assert np.allclose([num_x, num_y], sputter_coefficients(t),
                       rtol=1e-4, atol=1e-7)


# --- Model with the neglected effects switched on ---
def drive(theta, sputter=True):
    value = -strength*np.cos(2*theta)
    return value - sputter_coefficients(theta)[0] if sputter else value


def layer_depth(theta):
    return depth*np.cos(theta)/np.cos(45*degree)


def growth(q, theta, sputter=False, thinning=False, finite=False, foot=False):
    d = layer_depth(theta) if thinning else depth
    damp = viscous_damping(q, d) if finite else capillary_speed*d**3/3*q**4
    blur = np.exp(-(q*width)**2/2) if foot else 1.0
    return drive(theta, sputter)*q**2*blur - damp


# Finite-depth damping grows only as q, so an unlimited q^2 drive would
# overtake it at short wavelength; averaging over the footprint prevents this.
t55 = 55*degree
q_false = brentq(lambda k: growth(k, t55, finite=True), 2.0, 8.0)
assert abs(q_false/(capillary_speed/(2*drive(t55, False))) - 1) < 0.01
assert growth(2*q_false, t55, finite=True) > 0
short_q = np.linspace(1.0, 20.0, 400)
assert np.all(growth(short_q, t55, finite=True, foot=True) < 0)

theta_full = brentq(drive, 35*degree, 50*degree, xtol=1e-14)
a_full = (drive(theta_full + 1e-5) - drive(theta_full - 1e-5))/2e-5
B_full = capillary_speed*layer_depth(theta_full)**3/3
Sy_full = strength*np.cos(theta_full)**2 + sputter_coefficients(theta_full)[1]
assert a_full > 0 and Sy_full > 0
full = {}
for d_deg in (0.1, 0.2, 1.0, 2.5, 5.0, 10.0):
    t = theta_full + d_deg*degree
    q, s = find_peak(lambda k: growth(k, t, True, True, True, True))
    lam0, s0 = law(d_deg*degree, a_full, B_full)
    full[d_deg] = (2*np.pi/q, s, lam0, s0)
exponent_lam = np.log(full[0.2][0]/full[0.1][0])/np.log(2)
exponent_growth = np.log(full[0.2][1]/full[0.1][1])/np.log(2)
assert abs(exponent_lam + 0.5) < 0.02
assert abs(exponent_growth - 2) < 0.03
for i in (0, 1):     # deviation from the law is first order in delta
    dev1 = full[0.1][i]/full[0.1][i+2] - 1
    dev2 = full[0.2][i]/full[0.2][i+2] - 1
    assert abs(dev1) < 0.02 and abs(dev2/dev1 - 2) < 0.1
# growth times wavelength^4 returns the smoothing coefficient at threshold
B_recovered = full[0.1][1]*full[0.1][0]**4/(16*np.pi**4)
assert abs(B_recovered/B_full - 1) < 0.02

# --- Other damping orders give other exponents ---
order_rows = []
for n in (3, 4, 6):
    q1, s1 = find_peak(lambda k: 0.01*k**2 - k**n)
    q2, s2 = find_peak(lambda k: 0.02*k**2 - k**n)
    p_lam, p_s = np.log2(q1/q2), np.log2(s2/s1)
    assert abs(p_lam + 1/(n-2)) < 1e-4 and abs(p_s - n/(n-2)) < 1e-4
    order_rows.append((n, p_lam, p_s))

# --- Uniform damping makes the onset wavelength finite ---
alpha = 1e-3
onset = brentq(lambda A: find_peak(lambda k: -alpha + A*k**2 - B*k**4)[1],
               0.05, 1.0)
lam_onset = 2*np.pi/find_peak(lambda k: -alpha + onset*k**2 - B*k**4)[0]
assert abs(onset/(2*np.sqrt(alpha*B)) - 1) < 1e-5
assert abs(lam_onset/(2*np.pi*(B/alpha)**0.25) - 1) < 1e-4

# --- Largest wavelength visible after a finite run ---
run_time, efolds = 3600.0, 5.0
delta_min = np.sqrt(4*B*efolds/run_time)/slope_a
lam_max = law(delta_min)[0]
q_check, s_check = find_peak(lambda k: growth(k, theta_c + delta_min))
assert abs(s_check*run_time/efolds - 1) < 0.03
assert abs(2*np.pi/q_check/lam_max - 1) < 0.01

# --- Size of each neglected effect at fixed beam angle ---
effects = {"sputter": {"sputter": True}, "thinning": {"thinning": True},
           "foot": {"foot": True},
           "depth+foot": {"finite": True, "foot": True}}
effect_rows = []
for angle_deg in (46, 50, 55):
    t = angle_deg*degree
    q0 = find_peak(lambda k: growth(k, t))[0]
    changes = []
    for name, switches in effects.items():
        q1 = find_peak(lambda k: growth(k, t, **switches))[0]
        changes.append(f"{name} {100*(q0/q1 - 1):+.1f}")
    effect_rows.append((angle_deg, ", ".join(changes)))

print(f"Rough inputs: ion energy {ion_energy_eV:.0f} eV, "
      f"flux {flux_cm2:.0e} /cm2/s")
print(f"atom volume {atom_volume} nm3, displacement {displacement} nm/ion")
print(f"surface energy {surface_energy} J/m2, viscosity {viscosity:.0e} Pa s")
print(f"layer depth {depth} nm, sputter yield at 45 deg {yield45}")
print(f"energy depth {ion_range} nm, energy width {width} nm")
print(f"F*Omega*M = {strength:.3f} nm2/s, a = {slope_a:.3f} nm2/s/rad")
print(f"surface energy/viscosity = {capillary_speed:.2f} nm/s")
print(f"B = {B:.2f} nm4/s, simple threshold {theta_c/degree:.1f} deg")
print(f"At 50 deg: Sx = {sx50:.4f}, Sy = {sy50:.4f} nm2/s")
print("Law: delta deg | lambda nm | growth 1/s | e-fold s | ions/cm2")
for d_deg in (1.0, 2.5, 5.0, 10.0):
    lam, s = law(d_deg*degree)
    print(f"{d_deg:5.1f} | {lam:6.1f} | {s:.3e} | {1/s:8.0f} | "
          f"{flux_cm2/s:.2e}")
print("Diagonalised surface: delta deg | growth 1/s | law 1/s")
for d_deg, value, predicted in mode_rows:
    print(f"{d_deg:5.1f} | {value:.3e} | {predicted:.3e}")
print(f"Thin-layer correction coefficient of Q^2: {thin_coefficient:.3f}")
print("Damping order n | wavelength exponent | growth exponent")
for n, p_lam, p_s in order_rows:
    print(f"{n} | {p_lam:.3f} | {p_s:.3f}")
print(f"Uniform damping {alpha:.0e} 1/s: onset A = {onset:.4f} nm2/s")
print(f"  wavelength at that onset = {lam_onset:.1f} nm")
print(f"Run {run_time:.0f} s, {efolds:.0f} e-folds of amplitude required:")
print(f"  smallest delta {delta_min/degree:.2f} deg, "
      f"largest wavelength {lam_max:.1f} nm")
print(f"  fluence of that run = {flux_cm2*run_time:.1e} ions/cm2")
print("False short-wave instability at 55 deg without footprint:")
print(f"  below wavelength {2*np.pi/q_false:.2f} nm")
print("Wavelength change by neglected effects, percent:")
for angle_deg, text in effect_rows:
    print(f"  {angle_deg} deg: {text}")
print(f"All effects: threshold {theta_full/degree:.2f} deg, "
      f"a = {a_full:.3f} nm2/s/rad")
print(f"  B at threshold {B_full:.2f} nm4/s, Sy {Sy_full:.3f} nm2/s")
print(f"  B from growth*lambda^4 at 0.1 deg: {B_recovered:.2f} nm4/s")
print("delta deg | lambda nm | law nm | growth 1/s | law 1/s")
for d_deg, (lam, s, lam0, s0) in full.items():
    print(f"{d_deg:5.1f} | {lam:6.1f} | {lam0:6.1f} | {s:.3e} | {s0:.3e}")
print(f"Exponents from 0.1 to 0.2 deg: wavelength {exponent_lam:.4f}, "
      f"growth {exponent_growth:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Rough inputs: ion energy 250 eV, flux 1e+15 /cm2/s
atom volume 0.02 nm3, displacement 10.0 nm/ion
surface energy 1.3 J/m2, viscosity 2e+08 Pa s
layer depth 2.0 nm, sputter yield at 45 deg 0.5
energy depth 2.0 nm, energy width 1.0 nm
F*Omega*M = 2.000 nm2/s, a = 4.000 nm2/s/rad
surface energy/viscosity = 6.50 nm/s
B = 17.33 nm4/s, simple threshold 45.0 deg
At 50 deg: Sx = -0.3473, Sy = 0.8264 nm2/s
Law: delta deg | lambda nm | growth 1/s | e-fold s | ions/cm2
  1.0 |  140.0 | 7.030e-05 |    14225 | 1.42e+19
  2.5 |   88.6 | 4.394e-04 |     2276 | 2.28e+18
  5.0 |   62.6 | 1.757e-03 |      569 | 5.69e+17
 10.0 |   44.3 | 7.030e-03 |      142 | 1.42e+17
Diagonalised surface: delta deg | growth 1/s | law 1/s
  2.5 | 4.376e-04 | 4.394e-04
  5.0 | 1.740e-03 | 1.757e-03
 10.0 | 6.748e-03 | 7.030e-03
Thin-layer correction coefficient of Q^2: 1.792
Damping order n | wavelength exponent | growth exponent
3 | -1.000 | 3.000
4 | -0.500 | 2.000
6 | -0.250 | 1.500
Uniform damping 1e-03 1/s: onset A = 0.2633 nm2/s
  wavelength at that onset = 72.1 nm
Run 3600 s, 5 e-folds of amplitude required:
  smallest delta 4.44 deg, largest wavelength 66.4 nm
  fluence of that run = 3.6e+18 ions/cm2
False short-wave instability at 55 deg without footprint:
  below wavelength 1.32 nm
Wavelength change by neglected effects, percent:
  46 deg: sputter -22.4, thinning -2.6, foot +0.1, depth+foot -1.0
  50 deg: sputter -3.4, thinning -13.3, foot +0.5, depth+foot -5.0
  55 deg: sputter +1.4, thinning -26.9, foot +1.0, depth+foot -10.2
All effects: threshold 44.25 deg, a = 3.822 nm2/s/rad
  B at threshold 18.02 nm4/s, Sy 0.976 nm2/s
  B from growth*lambda^4 at 0.1 deg: 17.88 nm4/s
delta deg | lambda nm | law nm | growth 1/s | law 1/s
  0.1 |  460.3 |  461.9 | 6.207e-07 | 6.172e-07
  0.2 |  324.4 |  326.6 | 2.497e-06 | 2.469e-06
  1.0 |  141.2 |  146.1 | 6.531e-05 | 6.172e-05
  2.5 |   84.8 |   92.4 | 4.450e-04 | 3.858e-04
  5.0 |   54.7 |   65.3 | 2.067e-03 | 1.543e-03
 10.0 |   31.5 |   46.2 | 1.138e-02 | 6.172e-03
Exponents from 0.1 to 0.2 deg: wavelength -0.5048, growth 2.0081
ALL CHECKS PASSED
```
